# The L·S Matrix in Real p and d Orbitals: a program that tests the result

```python
"""
Result under test: in real orbitals times spin, L.S has the eigenvalues
+l/2 (2l+2 times) and -(l+1)/2 (2l times), in units of hbar^2, for l = 1, 2.
L = -i hbar r x grad, S = (hbar/2) sigma, spin quantized along z.
L matrices are stored in units of hbar and L.S in units of hbar^2.
The L matrices are built by differentiation and integration over the sphere;
elements derived by hand are kept apart and compared with them.
xi is the spin-orbit parameter in H = (xi/hbar^2) L.S.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as elementary_charge

x, y, z = sp.symbols("x y z", real=True)
r2 = x**2 + y**2 + z**2
names = {1: ["x", "y", "z"], 2: ["xy", "yz", "zx", "x2-y2", "z2"]}
polynomials = {
    1: [x, y, z],
    2: [x*y, y*z, z*x, (x**2 - y**2)/2, (3*z**2 - r2)/(2*sp.sqrt(3))],
}

# Product quadrature on the unit sphere, exact for these low degrees
nodes, node_weights = np.polynomial.legendre.leggauss(12)
phi = 2*np.pi*np.arange(24)/24
cos_t, ph = np.meshgrid(nodes, phi, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
X, Y, Z = sin_t*np.cos(ph), sin_t*np.sin(ph), cos_t
W = np.repeat(node_weights[:, None], 24, axis=1)*2*np.pi/24


def on_sphere(expression):
    return sp.lambdify((x, y, z), expression, "numpy")(X, Y, Z) + 0*X


def r_cross_grad(f):
    fx, fy, fz = sp.diff(f, x), sp.diff(f, y), sp.diff(f, z)
    return [y*fz - z*fy, z*fx - x*fz, x*fy - y*fx]


def orbital_matrices(l):
    values = [on_sphere(f) for f in polynomials[l]]
    overlap = np.array([[np.sum(W*a*b) for b in values] for a in values])
    norm2 = overlap[0, 0]
    # All orbitals of a shell share one normalization factor
    assert np.allclose(overlap/norm2, np.eye(2*l + 1), atol=1e-12)
    L = np.zeros((3, 2*l + 1, 2*l + 1), complex)
    for b, f in enumerate(polynomials[l]):
        for k, g in enumerate(r_cross_grad(f)):
            g_values = on_sphere(g)
            for a, v in enumerate(values):
                L[k, a, b] = -1j*np.sum(W*v*g_values)/norm2
    return L


sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def l_dot_s(L):
    return sum(np.kron(L[k], sigma[k]/2) for k in range(3))


# Hand-derived elements: (component, a, b) -> imaginary part of <a|L_k|b>/hbar
root3 = np.sqrt(3)
hand_elements = {
    1: {("x", "y", "z"): -1, ("y", "z", "x"): -1, ("z", "x", "y"): -1},
    2: {("x", "zx", "xy"): 1, ("x", "yz", "x2-y2"): -1,
        ("x", "yz", "z2"): -root3, ("y", "xy", "yz"): 1,
        ("y", "zx", "x2-y2"): -1, ("y", "zx", "z2"): root3,
        ("z", "yz", "zx"): 1, ("z", "xy", "x2-y2"): 2},
}
# Hand-derived blocks of 2 L.S/hbar^2, with (orbital, spin) labels; 0 = up
hand_blocks = {
    1: ([("x", 0), ("y", 0), ("z", 1)],
        np.array([[0, -1j, 1], [1j, 0, -1j], [1, 1j, 0]])),
    2: ([("xy", 0), ("x2-y2", 0), ("z2", 0), ("yz", 1), ("zx", 1)],
        np.array([[0, 2j, 0, 1, -1j],
                  [-2j, 0, 0, 1j, 1],
                  [0, 0, 0, 1j*root3, -root3],
                  [1, -1j, -1j*root3, 0, -1j],
                  [1j, 1, -root3, 1j, 0]])),
}

xi_eV = 0.30
print(f"Input spin-orbit parameter xi = {xi_eV:.2f} eV")
L_of, K_of = {}, {}
for l in (1, 2):
    L = orbital_matrices(l)
    K = l_dot_s(L)
    L_of[l], K_of[l] = L, K
    size = 2*l + 1
    shell = "pd"[l - 1]

    # Matrix elements and complete list of coupled pairs
    expected = np.zeros_like(L)
    for (component, a, b), value in hand_elements[l].items():
        k, i, j = "xyz".index(component), names[l].index(a), names[l].index(b)
        expected[k, i, j], expected[k, j, i] = 1j*value, -1j*value
    assert np.allclose(L, expected, atol=1e-12)
    coupled = np.abs(L) > 1e-10
    assert coupled.sum(axis=0).max() == 1
    for component, a, b in hand_elements[l]:
        k, i, j = "xyz".index(component), names[l].index(a), names[l].index(b)
        print(f"{shell}: <{a}|L_{component}|{b}> = {L[k, i, j].imag:+.4f} i hbar")
    free = [f"{names[l][i]} with {names[l][j]}" for i in range(size)
            for j in range(i + 1, size) if not coupled[:, i, j].any()]
    print(f"{shell}: pairs not coupled by any component: {', '.join(free) or 'none'}")

    # Commutation rule and quadratic equation for M = 2 L.S/hbar^2
    for k in range(3):
        a, b = (k + 1) % 3, (k + 2) % 3
        assert np.allclose(L[a] @ L[b] - L[b] @ L[a], 1j*L[k], atol=1e-12)
    M = 2*K
    assert np.allclose(M @ M + M, l*(l + 1)*np.eye(2*size), atol=1e-11)
    assert abs(np.trace(K)) < 1e-12

    # Separate blocks, and equal spectra of the two blocks
    labels, block = hand_blocks[l]
    first = [2*names[l].index(a) + spin for a, spin in labels]
    second = [2*names[l].index(a) + 1 - spin for a, spin in labels]
    assert np.allclose(M[np.ix_(first, first)], block, atol=1e-12)
    assert np.allclose(M[np.ix_(first, second)], 0, atol=1e-12)
    block_values = np.linalg.eigvalsh(M[np.ix_(first, first)])/2
    other_values = np.linalg.eigvalsh(M[np.ix_(second, second)])/2
    assert np.allclose(block_values, other_values, atol=1e-12)
    print(f"{shell}: one block, L.S/hbar^2 =",
          " ".join(f"{v:+.4f}" for v in block_values))

    # Full spectrum and multiplicities
    values = np.linalg.eigvalsh(K)
    predicted = [-(l + 1)/2]*(2*l) + [l/2]*(2*l + 2)
    assert np.allclose(values, predicted, atol=1e-11)
    energies = np.linalg.eigvalsh(xi_eV*K)
    for level in (energies[0], energies[-1]):
        count = int(np.sum(np.isclose(energies, level, atol=1e-10)))
        print(f"{shell}: L.S/hbar^2 = {level/xi_eV:+.4f}, "
              f"energy = {level:+.4f} eV, degeneracy = {count}")
    splitting = energies[-1] - energies[0]
    assert np.isclose(splitting, (2*l + 1)*xi_eV/2, atol=1e-11)
    print(f"{shell}: splitting = {splitting:.4f} eV"
          f" = {splitting*elementary_charge:.4e} J")

# Characteristic polynomial and lower eigenvector of the p block
labels, _ = hand_blocks[1]
first = [2*names[1].index(a) + spin for a, spin in labels]
p_block = 2*K_of[1][np.ix_(first, first)]
coefficients = np.poly(p_block).real
assert np.allclose(coefficients, [1, 0, -3, 2], atol=1e-10)
print("p block of 2 L.S/hbar^2: characteristic coefficients (cubic first) =",
      " ".join(f"{c + 0.0:.3f}" for c in np.round(coefficients, 9)))
lower = np.linalg.eigh(p_block)[1][:, 0]
assert np.isclose(abs(np.vdot(np.array([1, -1j, -1])/root3, lower)), 1)
print("p block: lower-state weights on x up, y up, z down =",
      " ".join(f"{w:.4f}" for w in np.abs(lower)**2))

# Incomplete d shells: (xy, yz, zx) alone and (x2-y2, z2) alone
order = [names[2].index(n) for n in ("yz", "zx", "xy")]
L_three = L_of[2][:, order][:, :, order]
assert np.allclose(L_three, -L_of[1], atol=1e-12)
three_values = np.linalg.eigvalsh(l_dot_s(L_three))
assert np.allclose(three_values, [-0.5]*4 + [1.0]*2, atol=1e-11)
print("d, only xy yz zx kept: L.S/hbar^2 =",
      " ".join(f"{v:+.3f}" for v in three_values))
pair_values = np.linalg.eigvalsh(l_dot_s(L_of[2][:, 3:, 3:]))
assert np.allclose(pair_values, 0, atol=1e-12)
print(f"d, only x2-y2 and z2 kept: largest |L.S|/hbar^2 = "
      f"{np.max(np.abs(pair_values)):.3f}")
print("OK")
```

Running it gives:

```
Input spin-orbit parameter xi = 0.30 eV
p: <y|L_x|z> = -1.0000 i hbar
p: <z|L_y|x> = -1.0000 i hbar
p: <x|L_z|y> = -1.0000 i hbar
p: pairs not coupled by any component: none
p: one block, L.S/hbar^2 = -1.0000 +0.5000 +0.5000
p: L.S/hbar^2 = -1.0000, energy = -0.3000 eV, degeneracy = 2
p: L.S/hbar^2 = +0.5000, energy = +0.1500 eV, degeneracy = 4
p: splitting = 0.4500 eV = 7.2098e-20 J
d: <zx|L_x|xy> = +1.0000 i hbar
d: <yz|L_x|x2-y2> = -1.0000 i hbar
d: <yz|L_x|z2> = -1.7321 i hbar
d: <xy|L_y|yz> = +1.0000 i hbar
d: <zx|L_y|x2-y2> = -1.0000 i hbar
d: <zx|L_y|z2> = +1.7321 i hbar
d: <yz|L_z|zx> = +1.0000 i hbar
d: <xy|L_z|x2-y2> = +2.0000 i hbar
d: pairs not coupled by any component: xy with z2, x2-y2 with z2
d: one block, L.S/hbar^2 = -1.5000 -1.5000 +1.0000 +1.0000 +1.0000
d: L.S/hbar^2 = -1.5000, energy = -0.4500 eV, degeneracy = 4
d: L.S/hbar^2 = +1.0000, energy = +0.3000 eV, degeneracy = 6
d: splitting = 0.7500 eV = 1.2016e-19 J
p block of 2 L.S/hbar^2: characteristic coefficients (cubic first) = 1.000 0.000 -3.000 2.000
p block: lower-state weights on x up, y up, z down = 0.3333 0.3333 0.3333
d, only xy yz zx kept: L.S/hbar^2 = -0.500 -0.500 -0.500 -0.500 +1.000 +1.000
d, only x2-y2 and z2 kept: largest |L.S|/hbar^2 = 0.000
OK
```
